# Charged-impurity density of graphene from its mobility

## Problem

A graphene sheet lies on SiO2 with air above it. It is doped to an electron density $n=10^{12}\ \mathrm{cm^{-2}}$ and measured at 10 K, where its mobility is $\mu=10000\ \mathrm{cm^2/Vs}$. Assume that charged impurities limit the conductivity and that

$$
\sigma = C\,\frac{e^2}{h}\,\frac{n}{n_{\rm imp}},\qquad C=20 ,
$$

where $n_{\rm imp}$ is the number of impurities per unit area. The mobility is defined by $\sigma=ne\mu$, with $e>0$.

(a) Find $n_{\rm imp}$.

(b) Derive the form of the relation and the value of $C$ for singly charged impurities placed at random in the graphene plane. Use the band velocity $v=1.1\times10^6$ m/s and the SiO2 dielectric constant 3.9, both rough values.

(c) How would $\sigma$ depend on $n$ if the scatterers had a short range instead? What does an additional resistivity of 50 ohm do to the answer of (a)?

(d) How far does the answer move if the impurities lie 1 nm below the sheet, or if the same mobility had been measured at 300 K?

## Solution

### (a) The impurity density

The two expressions for the conductivity describe the same quantity:

$$
ne\mu = C\,\frac{e^2}{h}\,\frac{n}{n_{\rm imp}} .
$$

Dividing by $ne$ and solving for the impurity density gives

$$
n_{\rm imp}=\frac{C\,e}{h\,\mu}.
$$

The carrier density has cancelled, so the mobility alone fixes the answer once $C$ is given. Since 1 J = 1 C V, the ratio $e/h$ has the unit 1/(V s), and its value is $2.418\times10^{14}$ 1/(V s). The mobility is 1 m²/Vs. Hence

$$
n_{\rm imp}=\frac{20\times 2.418\times10^{14}}{1}\ \mathrm{m^{-2}}
=4.84\times10^{15}\ \mathrm{m^{-2}}
=4.8\times10^{11}\ \mathrm{cm^{-2}} .
$$

The length $n_{\rm imp}^{-1/2}$, a measure of the spacing between impurities, is 14 nm. There is about one impurity for every two carriers.

The conductivity is $ne\mu=1.60$ mS, or $41.4\,e^2/h$, and the resistivity is 624 ohm.

### (b) Where the coefficient comes from

**Carriers.** Near the neutrality point the electron energy is $E=\hbar vk$. Spin and valley give a degeneracy of 4, so a filled disk of radius $k_F$ holds

$$
n=4\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{\pi},
\qquad
D=\frac{dn}{dE_F}=\frac{1}{\hbar v}\frac{dn}{dk_F}=\frac{2k_F}{\pi\hbar v}.
$$

Here $D$ is the density of states at the Fermi energy. For the sample, $k_F=0.177\ \mathrm{nm^{-1}}$ and $E_F=0.128$ eV.

**Screened potential.** A sheet charge of wave number $q$ at the interface produces a potential $\phi_q e^{-q|z|}$. The jump of the displacement field across the interface must equal the charge $\rho_q$. With dielectric constants $\varepsilon_1$ and $\varepsilon_2$ on the two sides,

$$
\varepsilon_0(\varepsilon_1+\varepsilon_2)\,q\,\phi_q=\rho_q
\quad\Rightarrow\quad
\phi_q=\frac{\rho_q}{2\varepsilon_0\kappa q},\qquad
\kappa=\frac{\varepsilon_1+\varepsilon_2}{2}=2.45 .
$$

An impurity of charge $+e$ changes the electron density by $\delta n_q$, so $\rho_q=e-e\,\delta n_q$. In the Thomas-Fermi approximation a potential energy $V$ changes the density by $\delta n_q=-DV$. The potential energy of an electron is $V=-e\phi_q$, and therefore

$$
V=-\frac{e^2}{2\varepsilon_0\kappa q}\,(1+DV)
\quad\Rightarrow\quad
V=-\frac{e^2}{2\varepsilon_0\kappa\,(q+q_{TF})},\qquad
q_{TF}=\frac{e^2D}{2\varepsilon_0\kappa}.
$$

This response is derived for slowly varying potentials. In graphene at zero temperature it reaches further: when transitions between the two bands are included, the static linear response of independent electrons stays equal to $D$ for every $q$ up to $2k_F$, the largest transfer needed here.

The strength of the interaction is measured by

$$
r_s=\frac{e^2}{4\pi\varepsilon_0\kappa\hbar v}=0.812 .
$$

It follows that $e^2/(2\varepsilon_0\kappa)=2\pi r_s\hbar v$ and $q_{TF}=2\pi r_s\hbar v\,D=4r_sk_F$. Elastic scattering through an angle $\theta$ transfers $q=2k_F s$, with $s=\sin(\theta/2)$. Thus

$$
V^2=\left[\frac{2\pi r_s\hbar v}{2k_F s+4r_sk_F}\right]^2
=\frac{\pi^2r_s^2\hbar^2v^2}{k_F^2\,(s+2r_s)^2}.
$$

**Relaxation rate.** Randomly placed impurities scatter independently, so their rates add. To lowest order in $V$, the golden rule gives

$$
\frac1\tau=\frac{2\pi}{\hbar}\,n_{\rm imp}\int\!\frac{d^2k'}{(2\pi)^2}\,
V^2\,\frac{1+\cos\theta}{2}\,(1-\cos\theta)\,\delta(E'-E_F).
$$

The factor $(1+\cos\theta)/2=|(1+e^{i\theta})/2|^2$ is the squared overlap of the two-component states $(1,e^{i\varphi})/\sqrt2$ before and after scattering. It suppresses backscattering. The factor $1-\cos\theta$ is the fraction of forward momentum lost. Their product is $\sin^2\theta/2$.

The radial integral over the delta function gives $k_F/(\hbar v)$, and the prefactor is $2\pi/[\hbar(2\pi)^2]=1/(2\pi\hbar)$. Therefore

$$
\frac1\tau=\frac{n_{\rm imp}k_F}{2\pi\hbar^2v}\int_0^{2\pi}V^2\,\frac{\sin^2\theta}{2}\,d\theta
=\frac{\pi r_s^2\,v\,n_{\rm imp}}{4k_F}\,I,
$$

$$
I=\int_0^{2\pi}\frac{\sin^2\theta}{[\sin(\theta/2)+2r_s]^2}\,d\theta .
$$

**Conductivity.** A field of magnitude $\mathcal E$ displaces the Fermi disk by $\delta=e\mathcal E\tau/\hbar$, opposite to the field. Measured from the direction of displacement, its edge lies at $k_F+\delta\cos\varphi$ to first order. Each electron has speed $v$, so the current density is

$$
j=\frac{4ev}{(2\pi)^2}\int_0^{2\pi}\!\cos\varphi\left(\frac{k_F^2}{2}+k_F\delta\cos\varphi\right)d\varphi
=\frac{evk_F\delta}{\pi}
=\frac{e^2vk_F\tau}{\pi\hbar}\,\mathcal E .
$$

The first term in the bracket integrates to zero and the second gives $\pi k_F\delta$. Since $1/(\pi\hbar)=2/h$,

$$
\sigma=\frac{e^2}{h}\,2k_Fv\tau .
$$

Inserting $\tau$ and then $k_F^2=\pi n$ gives

$$
\sigma=\frac{e^2}{h}\,\frac{8k_F^2}{\pi r_s^2I\,n_{\rm imp}}
=\frac{e^2}{h}\,\frac{8}{r_s^2I}\,\frac{n}{n_{\rm imp}},
\qquad C=\frac{8}{r_s^2I}.
$$

For $r_s=0.812$ the integral is $I=0.607$, and

$$
C=\frac{8}{0.812^2\times0.607}\approx 20 .
$$

The linear dependence on $n$ has a simple origin. Both $q$ and $q_{TF}$ scale with $k_F$, so $V^2$ falls as $1/k_F^2$. The available final states grow as $k_F$, which leaves $1/\tau\propto1/k_F$ and $\sigma\propto k_F\tau\propto k_F^2\propto n$.

**Size and limits of $C$.** The coefficient depends on the surroundings and on the band velocity through $r_s$. Dividing the denominator of the integrand by $r_s^2$ shows how:

$$
C=8\left[\int_0^{2\pi}\frac{\sin^2\theta}{(s/r_s+2)^2}\,d\theta\right]^{-1}.
$$

A larger $r_s$ makes the integral larger and $C$ smaller. With $v=1.0\times10^6$ m/s instead of $1.1\times10^6$ m/s, and the same $\kappa$, the model gives $C=19$. The value 20 is thus the lowest-order coefficient for this substrate.

Its weak point is that $r_s=0.81$ is not small. Scattering from the linearly screened potential can be solved to all orders, and then wave numbers above $2k_F$ matter. There the response exceeds $D$ and grows in proportion to $q$, which reduces the short-distance strength from $r_s$ to $r_s/(1+\pi r_s/2)=0.36$. This is below the critical value $1/2$, so a point charge has a well-defined result. With this response and the potential held constant inside a radius of 0.1 to 0.3 nm, $C$ is roughly 10 to 12 for impurities that attract the carriers and 31 to 33 for impurities that repel them. The values move only to about 9 and 29 at 0.01 nm. A charge $+e$ in an electron-doped sheet is the attractive case, so its coefficient is about half the lowest-order value. If the Thomas-Fermi form is instead used at all $q$, the short-distance strength stays at $r_s>1/2$ and the result depends strongly on the radius: 6 to 12 and 29 to 36 over the range 0.1 to 0.3 nm, with no point-charge limit. Linear screening is itself inaccurate at this strength, so these ranges show how sensitive $C$ is and are not better values.

For $r_s\ll1$, screening drops out. Then $\sin^2\theta/s^2=4\cos^2(\theta/2)$, so $I\to4\pi$ and $C\to2/(\pi r_s^2)$: weak interaction means weak scattering. For $r_s\gg1$ the formula tends to $C=32/\pi$, because $V$ approaches $-1/D$ and no longer depends on the bare charge strength. This second limit is formal, since Thomas-Fermi screening and lowest-order scattering are not justified at strong interaction.

**Semiclassical condition.** The mean free path is $\ell=v\tau$, so $\sigma=(e^2/h)\,2k_F\ell$. For the sample

$$
k_F\ell=\frac{41.4}{2}=20.7,\qquad
\ell=\frac{20.7}{0.177\ \mathrm{nm^{-1}}}=117\ \mathrm{nm}.
$$

The mean free path is about three Fermi wavelengths $2\pi/k_F=35$ nm. The condition $k_F\ell\gg1$ of the Boltzmann picture is met.

The relation fails near neutrality, where the impurities create puddles of electrons and holes and the conductivity does not vanish with the mean density. Taking a rough minimum conductivity of $4e^2/h$, the linear law reaches it at $n=(4/20)\,n_{\rm imp}\approx1\times10^{11}\ \mathrm{cm^{-2}}$. The sample has about ten times this density.

### (c) Short-range scatterers

Let $n_s$ scatterers per unit area have a potential whose Fourier component $V_0$ does not depend on $q$. The angular integral is now $\int_0^{2\pi}(\sin^2\theta/2)\,d\theta=\pi/2$, so

$$
\frac1\tau=\frac{n_sk_FV_0^2}{4\hbar^2v},
\qquad
\sigma=\frac{e^2}{h}\,2k_Fv\tau=\frac{e^2}{h}\,\frac{8\hbar^2v^2}{n_sV_0^2}.
$$

The Fermi wave number cancels. The conductivity is independent of $n$, and the mobility $\sigma/(ne)$ falls as $1/n$. A measured mobility that stays constant as $n$ is varied therefore speaks against weak short-range scatterers as the main cause. It does not prove the charged-impurity reading: for strong defects such as vacancies the lowest-order rate fails, and the mobility can also vary only slowly with $n$. One mobility at one density cannot distinguish the two mechanisms.

If both act, their relaxation rates add at the Fermi energy. Because $1/\sigma$ is proportional to $1/\tau$ at fixed $n$, their resistivities add as well. Let $R_{\rm tot}=1/(ne\mu)$ be the measured resistivity and $R$ the part not caused by charged impurities. Then

$$
R_{\rm tot}-R=\frac{h}{Ce^2}\,\frac{n_{\rm imp}}{n}
\quad\Rightarrow\quad
n_{\rm imp}=\frac{Ce}{h\mu}\left(1-\frac{R}{R_{\rm tot}}\right).
$$

For $R=50$ ohm the reduction is $50/624=8.0\,\%$, which gives $n_{\rm imp}\approx4.4\times10^{11}\ \mathrm{cm^{-2}}$. The simple formula assigns all scattering to charged impurities, so it overestimates their density when another mechanism contributes.

### (d) Distance and temperature

**Impurities below the sheet.** The potential of a charge at depth $d$ reaches the graphene reduced by $e^{-qd}$, so $V^2$ gains the factor $e^{-2qd}$. Scattering is weaker, and more impurities are needed for the same mobility. At $d=1$ nm and $n=10^{12}\ \mathrm{cm^{-2}}$ the model gives $C=31$, hence

$$
n_{\rm imp}\approx7.5\times10^{11}\ \mathrm{cm^{-2}},
$$

which is 56 % above the answer of (a). This is again a lowest-order value: to all orders in the linearly screened potential, $C$ at this depth is about 21 to 22 for attracting and 42 to 43 for repelling impurities.

The product $k_Fd$ now enters, so $C$ depends on the carrier density. It rises from 27.5 at $0.5\times10^{12}\ \mathrm{cm^{-2}}$ to 47.6 at $4\times10^{12}\ \mathrm{cm^{-2}}$, with $d$ held at 1 nm. The curve $\sigma(n)$ bends upward. A short-range resistivity bends it downward, so the two effects can partly hide each other.

**Acoustic phonons.** A strain changes the electron energy by the deformation potential $D_A$ times the strain. In the classical limit each strain mode has the mean energy $k_BT/2$, which replaces $n_sV_0^2$ in (c) by $D_A^2k_BT/(\rho_mv_s^2)$. Here $\rho_m$ is the mass per area and $v_s$ the sound velocity. The resistivity is

$$
R_{\rm ac}=\frac{h}{e^2}\,\frac{D_A^2\,k_BT}{8\hbar^2v^2\rho_mv_s^2}.
$$

With the rough values $D_A=18$ eV, $\rho_m=7.6\times10^{-7}\ \mathrm{kg/m^2}$ and $v_s=2\times10^4$ m/s, this is about 27 ohm at 300 K, which would lower the inferred density by about 4 %. At 10 K the formula gives 0.9 ohm, but this is an overestimate. The thermal energy $k_BT=0.9$ meV is then below the largest phonon energy involved, $2\hbar v_sk_F=4.7$ meV, so the classical limit fails and the modes of large $q$ are partly frozen out. Even the overestimate is negligible beside 624 ohm.

**Surface phonons of SiO2.** Vibrations of the polar substrate also scatter electrons through their electric field. Let $\hbar\omega$ be the energy of a mode, and let $\varepsilon_s$ and $\varepsilon_h$ be the substrate dielectric constants below and above its frequency. A static charge at height $z$ has the image energy

$$
-\frac12\,\frac{e^2}{2\varepsilon_0q}\,\frac{\varepsilon-1}{\varepsilon+1}\,e^{-2qz}
$$

per Fourier component. The difference between its values for $\varepsilon_s$ and $\varepsilon_h$ is the energy gained by lattice relaxation. Second-order perturbation theory gives the same gain as $|M_q|^2/\hbar\omega$, so the squared coupling is

$$
|M_q|^2=\frac{e^2\hbar\omega}{2\varepsilon_0q}
\left(\frac1{\varepsilon_h+1}-\frac1{\varepsilon_s+1}\right)e^{-2qz}.
$$

Let $x=\hbar\omega/k_BT$ and $N=1/(e^x-1)$. Absorption and emission require empty final states, with probabilities $e^x/(e^x+1)$ and $1/(e^x+1)$ for an electron at the Fermi energy. The linearized Boltzmann equation divides by the initial empty fraction $1/2$, which gives the thermal factor

$$
2\left[\frac{N e^x}{e^x+1}+\frac{N+1}{e^x+1}\right]
=\frac{4e^x}{e^{2x}-1}=\frac{2}{\sinh x}.
$$

The product $2|M_q|^2/\sinh x$ then takes the place of $n_{\rm imp}V^2$ in the rate of (b). For the lower SiO2 mode, assume $\hbar\omega=60$ meV, $\varepsilon_s=3.9$ and $z=0.35$ nm. The coupling depends on the small difference between $\varepsilon_s$ and $\varepsilon_h$, which is not known accurately here. It is set to 0.54, so the model input is $\varepsilon_h=3.36$, and the results show only the order of magnitude. At 300 K the resistivity is about 140 ohm without screening. It is 10 ohm if the coupling is reduced by the static factor $q/(q+q_{TF})$. The inferred impurity density would fall by about 20 % or 2 %, respectively.

These are estimates, not bounds. They treat the scattering as nearly elastic although 60 meV is about half of $E_F$, and they omit the upper SiO2 mode. The thermal factor is also taken at $E_F$ only. Averaged over the thermal window it becomes $x/[2\sinh^2(x/2)]=0.56$ instead of $2/\sinh x=0.40$. A solution of the linearized Boltzmann equation that keeps the energy exchange, with the same inputs, adds about 185 ohm without screening and 16 ohm with it, which would lower the inferred density by about 30 % or 3 %. Taking $\varepsilon_h=3.05$ instead of 3.36 raises these resistivities to about 300 and 27 ohm. At 300 K the ratio $k_BT/E_F$ is also 0.20, against 0.007 at 10 K, so the zero-temperature formulas are less accurate there. Thermal averaging of the impurity scattering alone lowers $C$, and with it the inferred density, by roughly 2 to 12 %, depending on how the screening is treated; the $q$-dependent response at 300 K gives about 6 to 7 %. A cold measurement avoids most of this uncertainty.

### Reading the result for a real device

The mobility alone does not reveal the depth of the charges, and some may lie in the oxide. Among the changes sized here, a depth of 1 nm and scattering beyond lowest order have the largest effects. The value $4.8\times10^{11}\ \mathrm{cm^{-2}}$ is therefore best read as an effective density: the number of random, singly charged, in-plane impurities that would produce the measured mobility in this model. On another substrate, $C$ must first be recalculated from its $r_s$. The numerical check contains the input values of the lowest-order model, and its output lists the main results of that model. Its acoustic-phonon value at 10 K is the classical overestimate discussed in (d).

## Computed values

```
INPUTS
given coefficient C = 20
mobility = 10000 cm^2/Vs
carrier density = 1.00e+12 cm^-2
temperature = 10 K
band velocity (rough) = 1.10e+06 m/s
SiO2 dielectric constant (rough) = 3.9
mean dielectric constant = 2.45
MAIN RESULT
e/h = 2.4180e+14 1/(V s)
Josephson constant 2e/h = 4.8360e+14 1/(V s)
impurity density = 4.836e+15 m^-2
impurity density = 4.836e+11 cm^-2
mean impurity spacing = 14.4 nm
SAMPLE
conductivity = 1.602 mS
conductivity = 41.4 e^2/h
resistivity = 624 ohm
Fermi wave number = 0.1772 nm^-1
Fermi energy = 0.128 eV
mean free path = 117 nm
kF times mean free path = 20.7
ORIGIN OF THE COEFFICIENT
interaction parameter r_s = 0.812
angular integral I = 0.6069
C from the model = 20.00
shift of C, 2000 to 4000 angles = 1.0e-11
model mobility at n_imp = 10002 cm^2/Vs
C for velocity 1.0e6 m/s = 19.01
NEGLECTED EFFECTS
C for impurities 1 nm away = 31.2
n_imp for that C = 7.54e+11 cm^-2
C at 1 nm, n = 0.5e12 cm^-2: 27.5
C at 1 nm, n = 4e12 cm^-2: 47.6
puddle density scale = 9.67e+10 cm^-2
kT/EF at 10 K = 0.0067
kT/EF at 300 K = 0.20
short-range part, chosen = 50 ohm
  lowers n_imp by 8.0 %
acoustic phonons, 10 K = 0.91 ohm
acoustic phonons, 300 K = 27.2 ohm
  lower n_imp by 4.4 %
surface phonons, 300 K, screened = 9.8 ohm
  lower n_imp by 1.6 %
surface phonons, 300 K, unscreened = 139 ohm
  lower n_imp by 22 %
```
